# Why Vapour Deposition Can Narrow a Particle Size Distribution: a numerical check

```python
# Result under test: free-molecular deposition with size-independent sticking and
# negligible evaporation adds the same radius Delta to every particle, so the
# standard deviation of radius is unchanged and the relative width becomes
# sd0/(mean0 + Delta).
# Symbols: G = radius growth rate, v = solid volume per Si atom, gamma = sticking,
# L = capillary length in exp(L/r), B = surface/diffusion rate ratio.
# Radii, Delta, L, G and v are in units of nm and s; gas speeds, densities, mean free
# path and diffusivity, and the coagulation kernel, are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, solve_bvp

rng = np.random.default_rng(7)
kB, amu, eV = const.k, const.atomic_mass, const.e
torr = const.torr

# Inputs: round values, rough for low-pressure silicon deposition from silane
T = 1000.0
p_silane, p_hydrogen = 0.2 * torr, 0.8 * torr
gamma = 1.0e-4
growth_time = 10.0
v = 0.020
mean0, sd0 = 5.0, 1.0
m_silane, m_si = 32.12 * amu, 28.09 * amu
molecule_radius = 0.2
cross_section_SI = 0.5e-18
surface_energy = 1.2
particle_density_SI = 1.0e11
time_spread = 0.10
sublimation_eV, T_one_pascal = 4.6, 1900.0
silane_free_energy_eV = 1.2

# Impingement flux: closed formula against speed average times cross-section
flux_SI = p_silane / np.sqrt(2 * np.pi * m_silane * kB * T)
thermal = np.sqrt(kB * T / m_silane)
speed_integral = quad(lambda u: np.sqrt(2 / np.pi) * u**3 * np.exp(-u*u/2), 0, 20)[0]
mean_speed = thermal * speed_integral
n_silane = p_silane / (kB * T)
sphere_hits = n_silane * mean_speed * np.pi * (5e-9)**2
assert abs(sphere_hits / (4 * np.pi * (5e-9)**2) / flux_SI - 1) < 1e-8
stick_flux = gamma * flux_SI * 1e-18      # atoms per nm^2 per s
G = stick_flux * v
Delta = G * growth_time

# Lognormal seeds represented by Gauss-Hermite nodes
x, w = np.polynomial.hermite.hermgauss(24)
w = w / np.sqrt(np.pi)
s_ln = np.sqrt(np.log(1 + (sd0 / mean0)**2))
seeds = mean0 * np.exp(-s_ln**2 / 2 + s_ln * np.sqrt(2) * x)


def stats(values, weights):
    mean = np.sum(weights * values) / np.sum(weights)
    sd = np.sqrt(np.sum(weights * (values - mean)**2) / np.sum(weights))
    return mean, sd, sd / mean


def radius_of(atoms):
    return np.cbrt(3 * v * atoms / (4 * np.pi))


def atoms_of(radius):
    return 4 * np.pi * radius**3 / (3 * v)


def deposit(radii, times, vapour=lambda t: 1.0):
    """Integrate the number of atoms in each particle, then return radii."""
    def rate(t, atoms):
        return stick_flux * vapour(t) * 4 * np.pi * radius_of(atoms)**2
    sol = solve_ivp(rate, (0, max(times)), atoms_of(np.asarray(radii)),
                    t_eval=times, rtol=1e-10, atol=1e-7)
    assert sol.success
    return radius_of(sol.y.T)


def grow(law, radii, duration):
    sol = solve_ivp(lambda t, r: law(r), (0, duration), radii,
                    rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


# Main result, with steady and with decaying vapour
final = deposit(seeds, [growth_time])[0]
m0, s0, cv0 = stats(seeds, w)
m1, s1, cv1 = stats(final, w)
assert abs(m0 - mean0) < 1e-8 and abs(s0 - sd0) < 1e-8
assert np.max(np.abs(final - seeds - Delta)) < 1e-5
assert abs(s1 - sd0) < 1e-5 and abs(cv1 - sd0 / (mean0 + Delta)) < 1e-6
decayed = deposit(seeds, [growth_time], lambda t: np.exp(-t / 4))[0]
Delta_decay = G * 4 * (1 - np.exp(-growth_time / 4))
assert np.max(np.abs(decayed - seeds - Delta_decay)) < 1e-5
ln0, ln1 = stats(np.log(seeds), w)[1], stats(np.log(final), w)[1]
vol0 = stats(4 * np.pi * seeds**3 / 3, w)
vol1 = stats(4 * np.pi * final**3 / 3, w)
assert ln1 < ln0 and vol1[1] > vol0[1] and vol1[2] < vol0[2]
pair0 = np.array([4.0, 6.0])
pair1 = deposit(pair0, [growth_time])[0]
pair_gain = atoms_of(pair1) - atoms_of(pair0)
assert pair_gain[1] > pair_gain[0]

# Growth proportional to r^p: relative width changes sign of trend at p = 1
power_cv = {}
for p in (-1, 0, 1, 2):
    grown = grow(lambda r: (r / mean0)**p, seeds, 0.5)
    power_cv[p] = stats(grown, w)[2]
assert power_cv[-1] < power_cv[0] < cv0 < power_cv[2]
assert abs(power_cv[1] - cv0) < 1e-7

# Evaporation: local threshold for relative narrowing
L = 2 * surface_energy * v * 1e-27 / (kB * T) * 1e9
phi_limit = 1 / (1 + L / mean0)
close_pair = np.array([5.0, 5.01])
for factor, sign in ((0.97, -1), (1.03, 1)):
    s_evap = factor * phi_limit * np.exp(-L / mean0)
    after = grow(lambda r: 1 - s_evap * np.exp(L / r), close_pair, 0.02)
    change = after[1] / after[0] - close_pair[1] / close_pair[0]
    assert sign * change > 1e-8 and np.all(after > close_pair)
    assert after[1] - after[0] > close_pair[1] - close_pair[0]

# Diffusion resistance: boundary-value problem in log distance from the centre
B_test, far = 0.7, np.log(1e4)
grid = np.linspace(0, far, 200)
bvp = solve_bvp(lambda y, n: np.vstack((n[1], -n[1])),
                lambda a, b: np.array([a[1] - B_test * a[0], b[0] - 1]),
                grid, np.ones((2, grid.size)), tol=1e-7)
assert bvp.success and abs(bvp.y[0, 0] - 1 / (1 + B_test)) < 2e-4
free_path = kB * T / (np.sqrt(2) * (p_silane + p_hydrogen) * cross_section_SI)
diffusivity = free_path * mean_speed / 3
B_actual = gamma * mean_speed * m1 * 1e-9 / (4 * diffusivity)
B_unit = B_actual / gamma

# Random arrivals, simulated one atom at a time for small particles
n_start, n_steps = 200, 2200
arrival_rates = stick_flux * 4*np.pi * radius_of(n_start + np.arange(n_steps))**2
arrival_times = np.cumsum(rng.exponential(size=(3000, n_steps)) / arrival_rates, axis=1)
arrived = np.sum(arrival_times < 1.0 / G, axis=1)
assert arrived.max() < n_steps
noisy = radius_of(n_start + arrived)
r_start = radius_of(n_start)
noise_formula = v / (4 * np.pi) * (1 / r_start - 1 / (r_start + 1))
assert abs(noisy.mean() - r_start - 1) < 5e-3
assert abs(noisy.var() / noise_formula - 1) < 0.12   # sampling error about 3 percent
noise_sd = np.sqrt(v / (4 * np.pi) * (1 / mean0 - 1 / (mean0 + Delta)))

# Finite molecular size enlarges the capture radius
finite = grow(lambda r: G * (1 + molecule_radius / r)**2, seeds, growth_time)
finite_stats = stats(finite, w)
assert finite_stats[1] < sd0

# Spread of growth times, including the predicted limit for net narrowing from start to end
def spread_stats(spread):
    runs = deposit(seeds, [growth_time * (1 - spread), growth_time * (1 + spread)])
    return stats(runs.ravel(), np.tile(w, 2) / 2)

timed = spread_stats(time_spread)
assert abs(timed[1] - np.hypot(sd0, time_spread * Delta)) < 1e-5
spread_limit = np.sqrt(sd0**2 * (2 * mean0 + Delta) / (mean0**2 * Delta))
assert abs(spread_stats(spread_limit)[2] - cv0) < 1e-5

# Reverse processes, relative to deposition, on a 5 nm particle
curvature = np.exp(L / mean0)
p_si = np.exp(-sublimation_eV * eV / kB * (1 / T - 1 / T_one_pascal))
evaporation = p_si * curvature / np.sqrt(2*np.pi*m_si*kB*T) / (gamma * flux_SI)
p_back = 1e5 * (p_hydrogen / 1e5)**2 * np.exp(-silane_free_energy_eV * eV / (kB*T))
reverse = p_back * curvature / p_silane
assert max(evaporation, reverse) < 1e-3 * phi_limit

# Coagulation estimate: equal spheres of final mean radius, hits always stick
velocities = rng.normal(size=(2, 300000, 3))
relative = np.linalg.norm(velocities[0] - velocities[1], axis=1).mean()
assert abs(relative / np.sqrt(16 / np.pi) - 1) < 0.01
particle_mass = atoms_of(m1) * m_si
kernel = np.pi * (2 * m1 * 1e-9)**2 * np.sqrt(16 * kB * T / (np.pi * particle_mass))
hit_probability = particle_density_SI * kernel * growth_time
merged_fraction = (hit_probability / 2) / (1 - hit_probability / 2)
merged = np.cbrt(final[:, None]**3 + final[None, :]**3).ravel()
all_r = np.concatenate((final, merged))
all_w = np.concatenate(((1 - merged_fraction) * w,
                        merged_fraction * np.outer(w, w).ravel()))
coag = stats(all_r, all_w)
consumed = particle_density_SI * np.sum(w * (atoms_of(final) - atoms_of(seeds))) / n_silane

print(f"Temperature: {T:.0f} K; growth time: {growth_time:.0f} s")
print(f"Silane, hydrogen pressure: {p_silane/torr:.1f}, {p_hydrogen/torr:.1f} Torr")
print(f"Sticking probability (rough): {gamma:.1e}")
print(f"Solid volume per Si atom: {v:.3f} nm^3")
print(f"Silane mass: {m_silane/amu:.2f} u; mean speed: {mean_speed:.1f} m/s")
print(f"Silane number density: {n_silane:.3e} m^-3")
print(f"Impingement flux: {flux_SI*1e-18:.4e} nm^-2 s^-1")
print(f"Radius growth rate G: {G:.4f} nm/s = {60*G:.1f} nm/min")
print(f"Common radius gain Delta: {Delta:.3f} nm")
print(f"Mean radius before, after: {m0:.3f}, {m1:.3f} nm")
print(f"Radius standard deviation before, after: {s0:.4f}, {s1:.4f} nm")
print(f"Relative radius width before, after: {100*cv0:.2f}, {100*cv1:.2f} %")
print(f"Standard deviation of ln r before, after: {ln0:.4f}, {ln1:.4f}")
print(f"Volume standard deviation before, after: {vol0[1]:.1f}, {vol1[1]:.1f} nm^3")
print(f"Relative volume width before, after: {100*vol0[2]:.2f}, {100*vol1[2]:.2f} %")
print(f"Pair radii before: {pair0[0]:.3f}, {pair0[1]:.3f} nm")
print(f"Pair radii after: {pair1[0]:.3f}, {pair1[1]:.3f} nm")
print(f"Pair atoms gained: {pair_gain[0]:.4e}, {pair_gain[1]:.4e}")
print(f"Pair radius ratio before, after: {pair0[1]/pair0[0]:.4f}, {pair1[1]/pair1[0]:.4f}")
for p, value in power_cv.items():
    print(f"Separate test, rate ~ r^{p}: relative width {100*cv0:.2f} -> {100*value:.2f} %")
print(f"Surface energy (rough): {surface_energy:.1f} J/m^2; L: {L:.3f} nm")
print(f"Evaporation/deposition limit for narrowing at 5 nm: {phi_limit:.3f}")
print(f"Si sublimation energy (rough): {sublimation_eV:.1f} eV")
print(f"Temperature for 1 Pa Si vapour (rough): {T_one_pascal:.0f} K")
print(f"Si evaporation/deposition at 5 nm: {evaporation:.1e}")
print(f"Silane formation free energy (rough): {silane_free_energy_eV:.1f} eV")
print(f"Reverse reaction/deposition at 5 nm: {reverse:.1e}")
print(f"Gas collision cross-section (rough): {cross_section_SI*1e18:.1f} nm^2")
print(f"Gas mean free path: {free_path*1e6:.1f} um")
print(f"Mean free path/final mean radius: {free_path*1e9/m1:.2e}")
print(f"Diffusion ratio B (rough), assumed and unit sticking: {B_actual:.1e}, {B_unit:.1e}")
print(f"Molecule radius (rough): {molecule_radius:.1f} nm")
print(f"With molecule size: mean {finite_stats[0]:.3f} nm, sd {finite_stats[1]:.4f} nm")
print(f"With molecule size: relative width {100*finite_stats[2]:.2f} %")
print(f"Arrival-noise standard deviation: {noise_sd:.4f} nm")
print(f"Noise test variance, simulated/formula: {noisy.var()/noise_formula:.3f}")
print(f"Particle density: {particle_density_SI*1e-6:.1e} cm^-3")
print(f"Fraction of silane consumed by particles: {consumed:.1e}")
print(f"Coagulation kernel: {kernel*1e6:.2e} cm^3/s")
print(f"Collision probability per particle: {100*hit_probability:.3f} %")
print(f"Density for estimated probability one: {1e-6/(kernel*growth_time):.2e} cm^-3")
print(f"With late coagulation: sd {coag[1]:.4f} nm, relative width {100*coag[2]:.2f} %")
print(f"Assumed relative growth-time spread: {100*time_spread:.0f} %")
print(f"With time spread: sd {timed[1]:.4f} nm, relative width {100*timed[2]:.2f} %")
print(f"Growth-time spread limit for net narrowing from start to end: {100*spread_limit:.2f} %")
print("verified")
```

Running it gives:

```
Temperature: 1000 K; growth time: 10 s
Silane, hydrogen pressure: 0.2, 0.8 Torr
Sticking probability (rough): 1.0e-04
Solid volume per Si atom: 0.020 nm^3
Silane mass: 32.12 u; mean speed: 811.9 m/s
Silane number density: 1.931e+21 m^-3
Impingement flux: 3.9200e+05 nm^-2 s^-1
Radius growth rate G: 0.7840 nm/s = 47.0 nm/min
Common radius gain Delta: 7.840 nm
Mean radius before, after: 5.000, 12.840 nm
Radius standard deviation before, after: 1.0000, 1.0000 nm
Relative radius width before, after: 20.00, 7.79 %
Standard deviation of ln r before, after: 0.1980, 0.0767
Volume standard deviation before, after: 383.2, 2200.3 nm^3
Relative volume width before, after: 65.06, 24.36 %
Pair radii before: 4.000, 6.000 nm
Pair radii after: 11.840, 13.840 nm
Pair atoms gained: 3.3423e+05, 5.0999e+05
Pair radius ratio before, after: 1.5000, 1.1689
Separate test, rate ~ r^-1: relative width 20.00 -> 16.65 %
Separate test, rate ~ r^0: relative width 20.00 -> 18.18 %
Separate test, rate ~ r^1: relative width 20.00 -> 20.00 %
Separate test, rate ~ r^2: relative width 20.00 -> 22.47 %
Surface energy (rough): 1.2 J/m^2; L: 3.477 nm
Evaporation/deposition limit for narrowing at 5 nm: 0.590
Si sublimation energy (rough): 4.6 eV
Temperature for 1 Pa Si vapour (rough): 1900 K
Si evaporation/deposition at 5 nm: 8.4e-09
Silane formation free energy (rough): 1.2 eV
Reverse reaction/deposition at 5 nm: 7.7e-09
Gas collision cross-section (rough): 0.5 nm^2
Gas mean free path: 146.5 um
Mean free path/final mean radius: 1.14e+04
Diffusion ratio B (rough), assumed and unit sticking: 6.6e-09, 6.6e-05
Molecule radius (rough): 0.2 nm
With molecule size: mean 13.221 nm, sd 0.9539 nm
With molecule size: relative width 7.22 %
Arrival-noise standard deviation: 0.0139 nm
Noise test variance, simulated/formula: 0.975
Particle density: 1.0e+05 cm^-3
Fraction of silane consumed by particles: 2.2e-05
Coagulation kernel: 3.82e-09 cm^3/s
Collision probability per particle: 0.382 %
Density for estimated probability one: 2.62e+07 cm^-3
With late coagulation: sd 1.0107 nm, relative width 7.87 %
Assumed relative growth-time spread: 10 %
With time spread: sd 1.2707 nm, relative width 9.90 %
Growth-time spread limit for net narrowing from start to end: 30.17 %
verified
```
